# Normal Electric Field in an Air Gap: Two Derivations: test program

```python
"""
Result under test: at a flat interface without free charge, the normal electric field
in air is k times the normal field in the adjoining linear dielectric.
For plates at fixed voltage V: E_air = V / (t_air + t_diel / k).

Symbols: k = relative permittivity, chi = (k-1)/(4 pi) = susceptibility,
P = polarization, t = thickness. Hartree atomic units are used internally.
Fields are printed as force on one elementary charge, in eV/angstrom.
The layer solver uses only P = chi E and the vacuum field of charged sheets;
continuity of displacement is never imposed.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] / const.angstrom
FIELD_UNIT = HARTREE_EV / BOHR_A


def solve_layers(thicknesses, k, plate_charge, trapped_charge=0.0, cells=20):
    """Self-consistent fields in dielectric / air / dielectric layers."""
    widths = np.repeat(np.array(thicknesses) / cells, cells)
    faces = np.concatenate(([0.0], np.cumsum(widths)))
    centres = 0.5 * (faces[:-1] + faces[1:])
    count = len(widths)
    chi = np.full(count, (k - 1) / (4 * np.pi))
    chi[cells:2 * cells] = 0.0
    free = np.zeros(count + 1)
    free[0] = plate_charge
    free[cells] = trapped_charge
    free[-1] = -(plate_charge + trapped_charge)
    # Each polarized slice has charge -P on its lower and +P on its upper face.
    bound = np.zeros((count + 1, count))
    index = np.arange(count)
    bound[index, index] = -1.0
    bound[index + 1, index] = 1.0
    coulomb = 2 * np.pi * np.sign(centres[:, None] - faces[None, :])
    matrix = np.eye(count) - chi[:, None] * (coulomb @ bound)
    polarization = np.linalg.solve(matrix, chi * (coulomb @ free))
    sheet_charge = free + bound @ polarization
    field = coulomb @ sheet_charge
    return field, widths, sheet_charge


def fields_at_voltage(thick_angstrom, k, drop_ev):
    """Scale the linear solution to the requested potential-energy drop."""
    thick = np.array(thick_angstrom) / BOHR_A
    field, widths, sheets = solve_layers(thick, k, 1.0)
    scale = (drop_ev / HARTREE_EV) / np.dot(field, widths)
    return field * scale * FIELD_UNIT, sheets * scale / BOHR_A**2


def void_field(half_width, half_height, k, direction, points=2000):
    """Centre field / far field for an elliptical cylindrical air void."""
    angle = 2 * np.pi * (np.arange(points) + 0.5) / points
    x, y = half_width * np.cos(angle), half_height * np.sin(angle)
    speed = np.hypot(half_width * np.sin(angle), half_height * np.cos(angle))
    nx = half_height * np.cos(angle) / speed
    ny = half_width * np.sin(angle) / speed
    arc = speed * 2 * np.pi / points
    dx, dy = x[:, None] - x[None, :], y[:, None] - y[None, :]
    distance2 = dx**2 + dy**2
    np.fill_diagonal(distance2, 1.0)
    kernel = (dx * nx[:, None] + dy * ny[:, None]) / distance2
    curvature = half_width * half_height / speed**3
    np.fill_diagonal(kernel, curvature / 2)
    kernel *= 2 * arc[None, :]
    chi = (k - 1) / (4 * np.pi)
    # Bound charge is -chi times the normal field just outside the void.
    matrix = (1 + 2 * np.pi * chi) * np.eye(points) + chi * kernel
    normal_far = direction[0] * nx + direction[1] * ny
    charge = np.linalg.solve(matrix, -chi * normal_far)
    along = direction[0] * x + direction[1] * y
    return 1 - np.sum(2 * charge * arc * along / (x**2 + y**2))


k = 3.0
drop = 3.0
layers = (100.0, 100.0, 100.0)
total = sum(layers)
t_air = layers[1]
t_diel = total - t_air

field, sheets = fields_at_voltage(layers, k, drop)
e_diel, e_air = field[10], field[30]
assert np.allclose(field[:20], e_diel, rtol=1e-9)
assert np.allclose(field[40:], e_diel, rtol=1e-9)
assert np.allclose(field[20:40], e_air, rtol=1e-9)
assert np.isclose(e_air / e_diel, k, rtol=1e-9)
assert np.isclose(e_air, drop / (t_air + t_diel / k), rtol=1e-9)

# The ratio must follow k for other materials as well.
for other_k in (1.5, 4.0, 10.0):
    other, _ = fields_at_voltage(layers, other_k, drop)
    assert np.isclose(other[30] / other[10], other_k, rtol=1e-9)

# Surface charge: the sheet at the lower gap face is purely bound.
coulomb_ev_a = HARTREE_EV * BOHR_A
bound_charge = sheets[20]
free_charge = e_air / (4 * np.pi * coulomb_ev_a)
assert np.isclose(bound_charge,
                  (k - 1) * e_diel / (4 * np.pi * coulomb_ev_a), rtol=1e-9)

# At fixed plate charge the air field must not depend on k.
thick_au = np.array(layers) / BOHR_A
plate_au = free_charge * BOHR_A**2
for other_k in (1.0, 3.0, 10.0):
    fixed, _, _ = solve_layers(thick_au, other_k, plate_au)
    assert np.isclose(fixed[30], 4 * np.pi * plate_au, rtol=1e-9)
    assert np.isclose(fixed[30] * FIELD_UNIT, e_air, rtol=1e-9)

# Independent voltage division from minimum electrostatic energy.
energy = lambda air_drop: (air_drop**2 / t_air
                           + k * (drop - air_drop)**2 / t_diel)
best = minimize_scalar(energy, bounds=(0, drop), method="bounded",
                       options={"xatol": 1e-10})
assert np.isclose(best.x, e_air * t_air, rtol=1e-6)

moved, _ = fields_at_voltage((20.0, 100.0, 180.0), k, drop)
assert np.isclose(moved[30], e_air, rtol=1e-9)

trapped_au = 0.1 * plate_au
charged, _, _ = solve_layers(thick_au, k, plate_au, trapped_au)
assert np.isclose(charged[30] - k * charged[10],
                  4 * np.pi * trapped_au, rtol=1e-9)

e_uniform = drop / total
print(f"Relative permittivity k: {k:.1f} (dimensionless)")
print(f"Plate separation: {total:.1f} angstrom")
print(f"Air thickness: {t_air:.1f} angstrom")
print(f"Total dielectric thickness: {t_diel:.1f} angstrom")
print(f"Total potential-energy drop: {drop:.3f} eV")
print(f"Field in air: {e_air:.6f} eV/angstrom")
print(f"Field in dielectric: {e_diel:.6f} eV/angstrom")
print(f"Field ratio air/dielectric: {e_air / e_diel:.6f}")
print(f"Air field converted: {e_air * 1e10:.3e} V/m")
print(f"Dielectric field converted: {e_diel * 1e10:.3e} V/m")
print(f"Drop across air: {e_air * t_air:.4f} eV")
print(f"Drop across both dielectric layers: {e_diel * t_diel:.4f} eV")
print(f"Drop across air from energy minimum: {best.x:.4f} eV")
print(f"Free charge on lower plate: {free_charge:.4e} e/angstrom^2")
print(f"Bound charge at lower gap face: {bound_charge:.4e} e/angstrom^2")
print(f"Gap-free field at same voltage: {e_uniform:.6f} eV/angstrom")
print(f"Air field / gap-free field: {e_air / e_uniform:.4f}")
print(f"Dielectric field / gap-free field: {e_diel / e_uniform:.4f}")
print(f"Air field, dielectric layers 20 and 180 angstrom: "
      f"{moved[30]:.6f} eV/angstrom")
print(f"Trapped charge / lower-plate charge: {trapped_au / plate_au:.2f}")
print(f"Air / lower-dielectric field with trapped charge: "
      f"{charged[30] / charged[10]:.4f}")

print("Fixed separation and voltage, different air thicknesses:")
for gap in (3.0, 30.0, 100.0, 200.0):
    side = (total - gap) / 2
    case, _ = fields_at_voltage((side, gap, side), k, drop)
    fraction = gap / total
    assert np.isclose(case[30] / e_uniform,
                      k / (1 + (k - 1) * fraction), rtol=1e-9)
    print(f"  air {gap:.0f} angstrom: field {case[30]:.6f} eV/angstrom, "
          f"air/gap-free ratio {case[30] / e_uniform:.4f}")

print("Elliptical void, far field along its height:")
ratios = []
for aspect in (1, 3, 10, 100):
    ratio = void_field(1.0, 1.0 / aspect, k, (0.0, 1.0))
    ratios.append(ratio)
    print(f"  width/height {aspect}: centre/far field {ratio:.4f}")
assert np.isclose(ratios[0], 2 * k / (k + 1), rtol=1e-8)
assert np.all(np.diff(ratios) > 0)
assert abs(ratios[-1] / k - 1) < 0.03  # finite width leaves a small deficit

parallel = void_field(1.0, 0.01, k, (1.0, 0.0))
assert abs(parallel - 1) < 0.01  # finite width leaves a small excess
print(f"Void width/height 100, far field along width: "
      f"centre/far field {parallel:.4f}")
print("checks complete")
```

Running it gives:

```
Relative permittivity k: 3.0 (dimensionless)
Plate separation: 300.0 angstrom
Air thickness: 100.0 angstrom
Total dielectric thickness: 200.0 angstrom
Total potential-energy drop: 3.000 eV
Field in air: 0.018000 eV/angstrom
Field in dielectric: 0.006000 eV/angstrom
Field ratio air/dielectric: 3.000000
Air field converted: 1.800e+08 V/m
Dielectric field converted: 6.000e+07 V/m
Drop across air: 1.8000 eV
Drop across both dielectric layers: 1.2000 eV
Drop across air from energy minimum: 1.8000 eV
Free charge on lower plate: 9.9474e-05 e/angstrom^2
Bound charge at lower gap face: 6.6316e-05 e/angstrom^2
Gap-free field at same voltage: 0.010000 eV/angstrom
Air field / gap-free field: 1.8000
Dielectric field / gap-free field: 0.6000
Air field, dielectric layers 20 and 180 angstrom: 0.018000 eV/angstrom
Trapped charge / lower-plate charge: 0.10
Air / lower-dielectric field with trapped charge: 3.3000
Fixed separation and voltage, different air thicknesses:
  air 3 angstrom: field 0.029412 eV/angstrom, air/gap-free ratio 2.9412
  air 30 angstrom: field 0.025000 eV/angstrom, air/gap-free ratio 2.5000
  air 100 angstrom: field 0.018000 eV/angstrom, air/gap-free ratio 1.8000
  air 200 angstrom: field 0.012857 eV/angstrom, air/gap-free ratio 1.2857
Elliptical void, far field along its height:
  width/height 1: centre/far field 1.5000
  width/height 3: centre/far field 2.0000
  width/height 10: centre/far field 2.5385
  width/height 100: centre/far field 2.9417
Void width/height 100, far field along width: centre/far field 1.0066
checks complete
```
